# Bloch–Grüneisen exponents of a screened two-dimensional electron gas

Anyone who calculates the low-temperature acoustic-phonon mobility of a transistor channel must decide whether to screen the electron–phonon matrix element. The choice changes the power of temperature with which the result may be extrapolated. For a degenerate two-dimensional gas coupled to bulk phonons, the resistivity exponent is three for bare piezoelectric scattering and five for bare deformation scattering; static screening raises them to five and seven. In the channel treated below, omitting the screening multiplies the deformation part at 1 K by about 70.

Take one parabolic subband of mass $m$, with two spins, one valley and sheet density $n=k_F^2/2\pi$. Its density of states is $D=m/\pi\hbar^2$, and $v_F=\hbar k_F/m$. The phonons are those of the surrounding crystal, with wavevector $\mathbf Q=(\mathbf q,q_z)$, where $\mathbf q$ lies in the layer, $q=Q\sin\theta$ and $\omega=sQ$. They stay in equilibrium, so the crystal must carry away the momentum they receive. SI formulas are used. With crystal mass density $\rho_m$ and volume $V$, the squared matrix element is

$$|M_Q|^2=\frac{\hbar}{2\rho_mV\omega}\,\frac{C^2|I(q_z)|^2}{\varepsilon^2(q)} .$$

Here $C$ is the electron energy per unit displacement, $I$ the overlap of the wave with the layer profile, and $\varepsilon$ the screening factor.

Let the electrons drift at a small velocity $\mathbf u$, with occupation $f_k=f_0(E_k-\hbar\mathbf k\cdot\mathbf u)$. Emission takes an electron from $\mathbf k+\mathbf q$ to $\mathbf k$, and absorption does the reverse. The momentum passed to the phonons per unit time and area $A$ is

$$\mathbf F=\frac1A\sum_{\mathbf Q}\hbar\mathbf q\,\frac{2\pi}{\hbar}|M_Q|^2\,2\sum_{\mathbf k}B\,\delta(E_{k+q}-E_k-\hbar\omega),$$
$$B=f_{k+q}(1-f_k)(N+1)-f_k(1-f_{k+q})N ,$$

where $N(\omega)$ is the Bose function. For Fermi functions of reduced energies $a$ and $b$,

$$f_a(1-f_b)=\frac{e^b}{(e^a+1)(e^b+1)}=\frac{f_b-f_a}{e^{a-b}-1}.$$

The drifting energies differ by $\hbar(\omega-\mathbf q\cdot\mathbf u)$. Writing $N'=N(\omega-\mathbf q\cdot\mathbf u)$, we get

$$B=(f_k-f_{k+q})[N'(N+1)-(N'+1)N]=(f_k-f_{k+q})(N'-N).$$

To first order $N'-N=-(\mathbf q\cdot\mathbf u)\,\partial N/\partial\omega$, and the remaining occupations may be taken at equilibrium. The force vanishes without drift, as it must.

What remains is the electron phase space

$$S=\frac2A\sum_{\mathbf k}(f_k-f_{k+q})\,\delta(E_{k+q}-E_k-\hbar\omega).$$

The difference $f_0(E)-f_0(E+\hbar\omega)$ has energy integral $\hbar\omega$ and is concentrated near $E_F$ when $k_BT\ll E_F$. The other factors can therefore be evaluated at $E_F$. With $\varphi$ the angle between $\mathbf k$ and $\mathbf q$, the delta function requires $\cos\varphi=\omega/(v_Fq)-q/2k_F$. This has two solutions per turn, each with slope $\hbar v_Fq|\sin\varphi|$. Since $\omega/(v_Fq)=s/(v_F\sin\theta)$ is small for most directions when $s\ll v_F$, it is dropped, and

$$S=\frac{\hbar\omega D}{\pi\hbar v_Fq\sqrt{1-(q/2k_F)^2}} .$$

Set $F=nmu/\tau$. The directional average of $(\mathbf q\cdot\hat{\mathbf u})^2$ is $q^2/2$, and $-\partial N/\partial\omega=(\hbar/k_BT)N(N+1)$. Apart from $C^2|I|^2/\varepsilon^2$, $N(N+1)$ and the square root, the factors multiply to

$$\frac{1}{nm}\,\frac{q^2}{2}\,2\pi\,\frac{\hbar}{2\rho_m\omega}\,\frac{\hbar}{k_BT}\,\frac{\omega D}{\pi v_Fq}
=\frac{\hbar^2D}{2nm}\,\frac{q}{\rho_mv_Fk_BT}=\frac{q}{\rho_mk_F^2v_Fk_BT}.$$

The last step uses $D$ and $n$ as given above. Hence

$$\frac1\tau=\frac{1}{\rho_mk_F^2v_Fk_BT}\int\!\frac{d^3Q}{(2\pi)^3}\,\frac{q\,C^2|I|^2N(N+1)}{\varepsilon^2\sqrt{1-(q/2k_F)^2}} .\tag{1}$$

The sheet resistivity is $\rho=m/(ne^2\tau)$.

A rigid drift was assumed, whereas phonons also exchange energy with the electrons. Write the deviation of the occupation from equilibrium as $(-\partial f_0/\partial E)\,g(E)\cos\phi$, with $\phi$ the direction of $\mathbf k$ measured from the field. A rigid drift has $g=\hbar ku$, which is practically constant within the thermal layer at $E_F$. A collision that turns the electron through $\vartheta$ contributes to the dissipation the directional average

$$\langle(g\cos\phi-g'\cos\phi')^2\rangle=\tfrac12\left[(g-g')^2+2gg'(1-\cos\vartheta)\right].$$

At low temperature $1-\cos\vartheta\simeq q^2/2k_F^2$ is small. The first term is not reduced by this factor, so it forces $g$ towards a constant, which is the rigid drift. The correction to the conductivity is of relative order $\eta^2$, with $\eta=k_BT/(\hbar sk_F)$, and leaves the limiting exponents alone. The variational principle makes the resistivity the minimum of dissipation over squared current, so equation (1) gives an upper bound for phonons acting alone, within its other approximations. If a residual scattering that is independent of energy dominates instead, its solution already has constant $g$. The first-order change of the minimum is the phonon dissipation evaluated in that solution, which is equation (1) again.

The deformation energy is $\Xi\nabla\cdot\mathbf u_{\rm ph}$ for a displacement $\mathbf u_{\rm ph}$. A longitudinal wave of amplitude $U$ gives $i\Xi QU$, so $C=\Xi Q$; a transverse wave gives zero. This assumes an elastically isotropic crystal and a scalar $\Xi$. For the piezoelectric coupling take a hexagonal crystal with its axis along the layer normal, and an isotropic dielectric constant $\epsilon_s$. The strain $S_{jk}=\tfrac i2QU(n_j\hat e_k+n_k\hat e_j)$, with $\mathbf n=\mathbf Q/Q$ and polarization $\hat{\mathbf e}$, produces

$$P_x=2e_{15}S_{xz},\quad P_y=2e_{15}S_{yz},\quad P_z=e_{31}(S_{xx}+S_{yy})+e_{33}S_{zz}.$$

Without free charge $\nabla\cdot(-\epsilon_s\nabla\Phi+\mathbf P)=0$, so $\Phi=-i\,\mathbf n\cdot\mathbf P/(\epsilon_sQ)$. One factor of $Q$ in the strain cancels the one in the denominator, which leaves $C=e|h(\theta)|/\epsilon_s$. With $\mathbf n=(\sin\theta,0,\cos\theta)$, the longitudinal choice $\hat{\mathbf e}=\mathbf n$ and the transverse choice $\hat{\mathbf e}=(\cos\theta,0,-\sin\theta)$ give

$$h_L=\cos\theta\,[(2e_{15}+e_{31})\sin^2\theta+e_{33}\cos^2\theta],$$
$$h_T=\sin\theta\,[(e_{15}+e_{31}-e_{33})\cos^2\theta-e_{15}\sin^2\theta].$$

The other transverse wave, polarized along $y$, has $\mathbf n\cdot\mathbf P=0$. The piezoelectric energy is in phase with the displacement and the deformation energy is a quarter period away, so for longitudinal phonons the squares add without interference.

Screening follows from the density response. Let $w$ be the bare energy in the subband, $W$ the total energy and $-\chi W$ the induced density. This density acts back through the layer's Coulomb energy $e^2H(q)/(2\epsilon_sq)$, where $H$ is the average of $e^{-q|z-z'|}$ over the profile. Then

$$W=w-\frac{e^2H\chi}{2\epsilon_sq}W,\qquad \varepsilon=\frac wW=1+\frac{q_{TF}H(q)}{q},\qquad q_{TF}=\frac{e^2D}{2\epsilon_s}=\frac{me^2}{2\pi\epsilon_s\hbar^2}.$$

This used $\chi=D$. In the static limit at long wavelength it follows from $f_k-f_{k+q}\simeq(-\partial f_0/\partial E)(E_{k+q}-E_k)$. It holds up to $2k_F$ at zero temperature. To see this, relabel the two occupation terms into one and integrate over the component of $\mathbf k$ normal to $\mathbf q$:

$$\chi=\frac{2m}{\pi^2\hbar^2q}\,\mathcal P\!\!\int_{-k_F}^{k_F}\!\frac{\sqrt{k_F^2-k^2}}{k+a}\,dk,\qquad a=\frac q2 .$$

Write $k_F^2-k^2=(k_F^2-a^2)-(k+a)(k-a)$ and divide by the square root. The second piece integrates to $\pi a$. The first is proportional to $\mathcal P\int_0^\pi d\varphi/(\cos\varphi+c)$ with $c=a/k_F<1$. Putting $\tan(\varphi/2)=t\sqrt{(1+c)/(1-c)}$ makes this proportional to $\mathcal P\int_0^\infty dt/(1-t^2)$, which vanishes because $t\to1/t$ maps the part above one onto minus the part below. Thus $\chi=m/\pi\hbar^2=D$.

The wave moves, so the response is not strictly static. With $\nu=s/(v_F\sin\theta)<1$ and small $q$, it is

$$\frac{\chi}{D}=\left\langle\frac{\cos\varphi}{\cos\varphi-\nu-i0}\right\rangle=1+\frac{i\nu}{\sqrt{1-\nu^2}},\qquad \left|\frac{\chi}{D}\right|^2=\frac1{1-\nu^2}.$$

Strong screening therefore brings a factor $1-\nu^2$ into the rate, while the frequency dropped from $S$ brings $1/\sqrt{1-\nu^2}$. The product $\sqrt{1-\nu^2}$ alters the prefactor but not the exponent.

Now let $T\to0$. Thermal phonons have $Q$ of order $k_BT/\hbar s$, times a number of order five to eight set by the integrands. When this is far below $2k_F$, $q_{TF}$ and the inverse layer width, the square root, $|I|^2$ and $H$ tend to one, and $1/\varepsilon^2\to(q/q_{TF})^2$. Put $x=\hbar sQ/k_BT$. Since $N(N+1)=-dN/dx$, integration by parts gives

$$\int_0^\infty x^pN(N+1)\,dx=p\int_0^\infty\frac{x^{p-1}}{e^x-1}dx=p!\,\zeta(p).$$

For deformation scattering, $d^3Q/(2\pi)^3=Q^2\sin\theta\,dQ\,d\theta/4\pi^2$, and the integrand contains $q\,\Xi^2Q^2q^2/q_{TF}^2$. Together these give $Q^7\sin^4\theta$. As $\int_0^\pi\sin^4\theta\,d\theta=3\pi/8$,

$$\frac1{\tau_{DP}}=\frac{3\cdot7!\,\zeta(7)}{32\pi}\,\frac{\Xi^2(k_BT)^7}{\rho_mk_F^2v_Fq_{TF}^2(\hbar s_L)^8}.\tag{2}$$

The radial integral supplies $T^8$ and the prefactor of equation (1) removes one power. Piezoelectric coupling lacks the factor $Q^2$, so

$$\frac1{\tau_{PZ}}=\frac{5!\,\zeta(5)}{4\pi^2}\,\frac{(e/\epsilon_s)^2(k_BT)^5}{\rho_mk_F^2v_Fq_{TF}^2}\left[\frac{J_L}{(\hbar s_L)^6}+\frac{J_T}{(\hbar s_T)^6}\right],\tag{3}$$

with $J=\int_0^\pi\sin^4\theta\,h^2d\theta$. The integrals of $\sin^8\theta\cos^2\theta$, $\sin^6\theta\cos^4\theta$, $\sin^4\theta\cos^6\theta$ and $\sin^{10}\theta$ are $\pi/256$ times 7, 3, 3 and 63. With $a_L=2e_{15}+e_{31}$ and $g_T=e_{15}+e_{31}-e_{33}$,

$$J_L=\frac{\pi}{256}(7a_L^2+6a_Le_{33}+3e_{33}^2),\quad J_T=\frac{\pi}{256}(3g_T^2-14g_Te_{15}+63e_{15}^2).$$

If both couplings are present, the fifth power wins at the lowest temperatures; the seventh is the leading law where piezoelectricity is absent. Without screening $q^2/q_{TF}^2$ is missing and both exponents fall by two. For deformation scattering the angular integral becomes $\pi/2$, and the bare rate exceeds equation (2) by

$$\frac{4\cdot5!\,\zeta(5)}{3\cdot7!\,\zeta(7)}\left(\frac{\hbar s_Lq_{TF}}{k_BT}\right)^2 .$$

In the opposite limit, $k_BT$ far above the energy of every phonon that matters, $N(N+1)\to(k_BT/\hbar sQ)^2$ and equation (1) becomes linear in $T$.

For an example take rough, round values in the regime of a GaN transistor channel: $n=10^{13}$ cm$^{-2}$, $m=0.2\,m_e$, static dielectric constant 10, $\rho_m=6.1$ g/cm$^3$, $s_L=8$ and $s_T=4$ km/s, $\Xi=9$ eV, and $e_{15},e_{31},e_{33}=-0.3,-0.4,0.7$ C/m$^2$. The layer profile is $b^3z^2e^{-bz}/2$ with mean depth $3/b=2.4$ nm. Its overlap is $I=(1-iq_z/b)^{-3}$. The integral of the product of two profiles a distance $r$ apart is $(b/16)e^{-br}(3+3br+b^2r^2)$, and twice its integral with $e^{-qr}$ is

$$H=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.$$

These inputs give $k_F=0.793$, $q_{TF}=0.756$ and $b=1.25$ nm$^{-1}$, $v_F=459$ km/s and $E_F=120$ meV. The Bloch–Grüneisen temperatures $2\hbar sk_F/k_B$ are 97 K for longitudinal and 48 K for transverse phonons. At 1 K, $k_BT/\hbar s$ is 0.0164 and 0.0327 nm$^{-1}$ respectively. The bare-to-screened ratio is then $0.0326\,(0.756/0.0164)^2\simeq70$, as stated at the start.

Here $a_L=-1.0$ and $g_T=-1.4$ C/m$^2$, so $J_L=4.27\pi/256=0.0524$ and $J_T=5.67\pi/256=0.0696$ (C/m$^2$)$^2$. The transverse share of equation (3) exceeds the longitudinal one by $2^6\times0.0696/0.0524=85$. At 1 K the limiting rates are $6.4\times10^4$ s$^{-1}$ for piezoelectric and $1.2\times10^2$ s$^{-1}$ for deformation scattering. Multiplication by $m/ne^2=7.1\times10^{-11}$ ohm s gives sheet resistivities of $4.6\times10^{-6}$ and $8.3\times10^{-9}$ ohm.

Gauss–Legendre quadrature of equation (1) shows how far the laws reach. The local exponents, from logarithmic differences over about one per cent either side of $T$, are 5.00 and 7.00 at 0.1 K, 4.87 and 6.94 at 1 K, 4.37 and 6.59 at 3 K, and 2.89 and 5.66 at 10 K, piezoelectric first. At 10 K the full rates are 0.16 and 0.32 of the limiting laws, although 10 K is well below both Bloch–Grüneisen temperatures. At 100 K the exponents are 1.05 and 1.15, close to the linear limit. Deformation scattering overtakes piezoelectric scattering between 10 and 30 K, outside the range of both power laws.

The early departure can be traced by expanding $|I|^2/\varepsilon^2$ and the square root, with wavevectors in nm$^{-1}$:

$$\left(\frac{q}{q_{TF}}\right)^2\left[1+\left(\frac{15}{4b}-\frac2{q_{TF}}\right)q+\dots\right]\simeq\left(\frac{q}{q_{TF}}\right)^2\left[1+0.35\,q-3.5\,q^2-1.9\,q_z^2\right].$$

The linear terms from layer width and incomplete screening nearly cancel for these values, and the negative quadratic terms soon prevail. They act sooner on piezoelectric scattering because its dominant transverse phonons have twice the wavevector at a given temperature.

The rigid drift can be assessed by solving the linearized Boltzmann equation on an energy grid with the low-temperature kernels. At 1 K the phonon-limited conductivity rises by 0.6% for deformation scattering, and by 1.0% for transverse piezoelectric scattering with $h$ held constant. With the angular dependence of $h$ and the full kernels the piezoelectric value is 0.7%. The correction grows initially as $T^2$ and then more slowly: at 10 K the full kernels give about 50% for deformation scattering, 20% for piezoelectric scattering and 25% for all modes together. For phonons alone, equation (1) should there be read as an upper bound on the resistivity, not as an accurate value. Motion of the screening charge matters less: with $s_L/v_F=0.017$, the average of $\sqrt{1-\nu^2}$ over the deformation weight $\sin^4\theta$ is 0.9998.

Real channels break the assumption of phonons acting alone. Assume a residual mobility of 20,000 cm$^2$/Vs. The acoustic mobility from equation (1) is $1.4\times10^{11}$ cm$^2$/Vs at 1 K and $6.3\times10^6$ at 10 K, so the phonon share relative to the residual resistivity is $1.4\times10^{-7}$ and 0.3%. Quantum corrections to the conductance have the scale $e^2/2\pi^2\hbar$, here $4\times10^{-4}$ of the residual conductance, which would hide the phonon term at 1 K. The mean free path $\hbar k_F\mu/e$ is about 1 µm. Its product with the thermal transverse wavevector reaches one at 0.03 K, and near or below that temperature the golden rule with free electron states fails. The power $s_T^{-6}$ also makes the prefactor delicate: a sound speed 10% lower raises the limiting transverse piezoelectric rate by a factor 1.9 with all else fixed. The anisotropy of a hexagonal crystal acts in the same way, on the prefactors and not on the exponents. With elastic constants typical of GaN ($c_{11},c_{13},c_{33},c_{44}=390,106,398,105$ GPa) equation (2) rises by a factor of about 1.5 and equation (3) falls to about 0.6. At the isotropic speeds used here, a 20% difference between the deformation potentials along and across the axis gives the slow transverse phonons, favoured by $2^8$, a deformation term as large as the longitudinal one.

The single subband is an idealization at this density. In a triangular well with the mean field $en/2\epsilon_s=0.90$ MV/cm, the Airy-function levels put the second subband 203 meV above the first, beyond $E_F$. But the electrons' own field fades with depth, so the real well flattens. The Hartree potential of one filled subband puts the second level only about 50 to 90 meV above the first, for a fixed background charge between zero and $5\times10^{11}$ cm$^{-2}$, and some electrons would occupy it. The example therefore illustrates the one-subband formulas rather than a particular device. At the temperature of use polar optical phonons take over. Their coupling to a bulk electron has the squared matrix element $(e^2\hbar\omega_0/2V\epsilon_0q^2)(1/\kappa_\infty-1/\kappa_s)$, with $q$ here the full wavevector. For an electron starting at rest, the golden rule sums this over all wavevectors with the weight $(2\pi/\hbar)N(\omega_0)\,\delta(\hbar^2q^2/2m-\hbar\omega_0)$. The factor $q^2$ of the volume element cancels the one in the coupling, and the delta function supplies $m/\hbar^2q_0$, so the absorption rate is

$$\frac{e^2\omega_0mN(\omega_0)}{2\pi\hbar^2q_0\epsilon_0}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right),\qquad \frac{\hbar^2q_0^2}{2m}=\hbar\omega_0 .$$

With $\hbar\omega_0=90$ meV, $\kappa_\infty=5.3$ and $\kappa_s=10$, this scale equals the acoustic rate near 180 K. At 300 K it corresponds to a mobility of about 2,100 cm$^2$/Vs, against roughly 13,000 for acoustic phonons from equation (1), whose sharp Fermi edge is itself an approximation at this temperature. The optical value is only an order of magnitude, because the estimate ignores the filled states and the confinement of the layer. 
A nearby metal gate sets a further limit. Once $q$ times its distance is small, the image charges hold $\varepsilon$ at a constant instead of letting it grow as $1/q$, and the deformation exponent falls back towards five. For a gate 20 nm away it is 6.8 at 1 K, 6.0 at 0.3 K and 5.1 at 0.03 K. The piezoelectric exponent stays near five, because the metal also forces the bare piezoelectric potential to zero at its surface and so reduces it at the layer by a factor of order $Q$ times the distance. Only the prefactor changes, to about 0.4 of its ungated value at the lowest temperatures if the phonons are taken as unchanged plane waves. A free surface that close also changes the phonons themselves. For one subband in a bulk crystal, far from gate and surface, the fifth and seventh powers therefore serve to extrapolate a calculated acoustic term below about 1 K, as long as the phonon wavelength stays short against the mean free path; they do not predict the mobility of the working device.
